# Random dopants in silicon: how many have a dopant neighbour?

## The problem

An epitaxial silicon layer contains $n=1\times10^{21}$ substitutional dopants per cm³. Each dopant replaces one silicon atom, and the dopants are placed at random.

1. What fraction of the dopants has at least one other dopant as a nearest neighbour?
2. At low concentration this fraction can be estimated as four times the fraction of sites that are doped. How large is the error of this linear estimate here, and what does the estimate really count?

Take the lattice parameter of pure silicon, $a=0.54310$ nm. "At random" means that every lattice site holds a dopant with the same probability $x$, independently of all other sites. All dopants are of one kind and all sit on lattice sites. Lengths are in nm or cm, densities in cm⁻³ and energies in eV.

## Hints

**Hint 1.** A density per cm³ does not yet say how crowded the lattice is. Count the atoms in one cubic cell of the diamond structure and convert $n$ into the site fraction $x$.

**Hint 2.** Stand on a dopant and look at its four neighbours. "At least one is a dopant" covers four different cases. Its opposite covers one.

**Hint 3.** To interpret the linear estimate, ask for the mean number of dopant neighbours. A dopant with two dopant neighbours contributes two to the sum behind this mean, but it is still one dopant.

## Full solution

### From density to site fraction

The cubic cell of the diamond structure has 8 corner atoms, each shared by 8 cells, 6 face atoms, each shared by 2 cells, and 4 atoms wholly inside. The number of sites per cell is therefore

$$\frac{8}{8}+\frac{6}{2}+4=8 .$$

The site density is 8 divided by the cell volume. With $a=5.4310\times10^{-8}$ cm,

$$n_{\rm site}=\frac{8}{a^3}=\frac{8}{1.6019\times10^{-22}\ {\rm cm^3}}=4.994\times10^{22}\ {\rm cm^{-3}} .$$

Each dopant occupies one site, so the probability that a site is doped is

$$x=\frac{n}{n_{\rm site}}=\frac{1\times10^{21}}{4.994\times10^{22}}=0.02002 .$$

About one site in fifty holds a dopant.

From any site, the nearest neighbours lie along four directions such as $(a/4)(1,1,1)$. Their distance is

$$d=\frac a4\sqrt{1^2+1^2+1^2}=\frac{\sqrt3}{4}a=0.2352\ {\rm nm}.$$

The question concerns these four sites alone. Two dopants on second-neighbour sites are close together, but they do not count as a nearest-neighbour pair.

### The fraction with at least one dopant neighbour

Choose a dopant. Because the sites are occupied independently, knowing that this site is doped changes nothing about its neighbours: each of them is a dopant with probability $x$ and a silicon atom with probability $1-x$. Independence also lets us multiply the probabilities of the four neighbours:

$$P(\text{all four are silicon})=(1-x)^4 .$$

"At least one dopant" is the opposite event, so the required fraction is

$$F=1-(1-x)^4 .$$

For the given density,

$$(1-x)^4=(0.97998)^4=0.9223,\qquad F=1-0.9223=0.0777 .$$

**About 7.8 percent of the dopants have at least one dopant nearest neighbour.** The density of such dopants is

$$nF=10^{21}\times0.0777=7.8\times10^{19}\ {\rm cm^{-3}} .$$

The fraction refers to dopants. If we picked any lattice site at random, the probability that it is a dopant and also has a dopant neighbour would be $xF$, which is about fifty times smaller.

### The linear estimate

Multiply out the fourth power:

$$(1-x)^4=1-4x+6x^2-4x^3+x^4 .$$

Subtracting this from 1 reverses the signs:

$$F=4x-6x^2+4x^3-x^4 .$$

When $x$ is small, the first term dominates and $F\approx4x$. Here

$$4x=0.0801,\qquad 4x-F=0.0024 .$$

The linear estimate is 8.0 percent instead of 7.8 percent. The absolute difference is 0.24 percentage points. Relative to $F$, the overestimate is

$$\frac{4x}{F}-1=\frac{0.080097}{0.077723}-1=0.031,$$

or 3.1 percent. These two percentages describe the same error on different scales.

### What the linear estimate counts

Let $k$ be the number of dopants among the four neighbours. There are $\binom4k$ ways to choose which neighbours they are, and each choice has probability $x^k(1-x)^{4-k}$. Hence

$$P(k)=\binom4k x^k(1-x)^{4-k}.$$

The mean of $k$ follows without evaluating this distribution. Each neighbour contributes 1 with probability $x$ and 0 otherwise, so its mean contribution is $x$. Means add, and therefore

$$\langle k\rangle=x+x+x+x=4x .$$

So $4x$ is the mean number of dopant neighbours per dopant. The fraction $F$ is the probability that this number is not zero:

$$4x=\sum_{k=1}^4 kP(k),\qquad F=\sum_{k=1}^4P(k).$$

Subtract the second sum from the first. The term $k=1$ cancels, and what remains is

$$4x-F=\sum_{k=2}^4(k-1)P(k).$$

A dopant with two dopant neighbours is counted once too often, one with three is counted twice too often, and one with four is counted three times too often. At our density

$$P(1)=7.54\times10^{-2},\quad P(2)=2.31\times10^{-3},$$
$$P(3)=3.1\times10^{-5},\quad P(4)=1.6\times10^{-7}.$$

The excess is therefore

$$2.31\times10^{-3}+2(3.1\times10^{-5})+3(1.6\times10^{-7})\approx2.4\times10^{-3},$$

in agreement with the direct subtraction. Nearly all of it comes from dopants with two dopant neighbours.

The same distinction matters when one counts pairs. Each dopant has on average $4x$ dopant neighbours, and each neighbouring pair is seen from both of its ends. The density of pairs is thus

$$\frac12\,n\,(4x)=2nx=4.0\times10^{19}\ {\rm cm^{-3}} .$$

For this quantity $4x$ is the right factor, with no low-concentration approximation.

### How the error grows

From the expansion of $F$, the absolute error is

$$4x-F=6x^2-4x^3+x^4=6x^2-x^3(4-x).$$

For $0<x\le1$ the subtracted term is positive, so the error is smaller than $6x^2$. It is itself positive, because the sum over $k$ above contains no negative term and $P(4)=x^4>0$. This gives

$$4x-6x^2<F<4x .$$

The factor 6 is the number of ways to choose two of the four neighbours. At our density $6x^2=0.00241$, so $4x-6x^2=0.0777$, which agrees with $F$ to the digits shown.

For the relative error, divide $F$ by $4x$:

$$\frac{F}{4x}=1-\frac{3x}{2}+x^2-\frac{x^3}{4}.$$

Write the right-hand side as $1-\delta$ with $\delta=3x/2-x^2+x^3/4$, and use $1/(1-\delta)=1+\delta+\delta^2+\cdots$. To second order in $x$, $\delta^2$ contributes $9x^2/4$, and so

$$\frac{4x}{F}=1+\frac{3x}{2}+\left(-1+\frac94\right)x^2+\cdots
=1+\frac{3x}{2}+\frac{5x^2}{4}+\cdots .$$

The leading term gives $1.5\times0.02002=3.0$ percent, close to the full 3.1 percent. At low concentration the relative error is proportional to the dopant density:

| $n$ (cm⁻³) | $F$ | $4x$ | $4x/F-1$ |
|---|---|---|---|
| $10^{19}$ | 0.00080 | 0.00080 | 0.03 % |
| $10^{20}$ | 0.00799 | 0.00801 | 0.30 % |
| $10^{21}$ | 0.0777 | 0.0801 | 3.1 % |
| $5\times10^{21}$ | 0.344 | 0.400 | 16 % |

The last row is an extrapolation of the random-lattice model, not a claim that such a layer can be grown. In the formal limit $x\to1$, every site is doped and $F\to1$, as it must. The linear expression exceeds 1 as soon as $x>1/4$. It can then no longer be a fraction of dopants, although it remains a sensible mean number of neighbours.

### Does a finite crystal change the answer?

Suppose that exactly $N$ dopants are distributed over $M$ sites of a periodic crystal. The sites are then not quite independent. Once one dopant has been chosen, $M-1$ sites remain, and $M-N$ of them hold silicon. The first neighbour is silicon with probability $(M-N)/(M-1)$. If it is, one silicon atom and one site fewer remain for the second neighbour, and so on. Therefore

$$F_M=1-\prod_{j=0}^{3}\frac{M-N-j}{M-1-j}.$$

If $M$ grows while $N/M=x$ is held fixed, each factor tends to $1-x$ and $F_M$ tends to $F$. For 8000 sites, $F_M$ lies $4.5\times10^{-4}$ below $F$. For 64000 sites it lies $5.6\times10^{-5}$ below. This correction is negligible for a macroscopic layer. In a small volume, the fraction found in one particular sample also scatters about its mean.

A direct simulation placed 1282 dopants at random on 64000 diamond-lattice sites and repeated this 4000 times. The mean fraction with a dopant neighbour was $0.0774$, with a standard error of $0.0002$. The unrounded result lies about two standard errors below $F$, which is an acceptable statistical deviation, and about seventeen below $4x$. The simulation therefore distinguishes the two formulas. The simulated mean number of dopant neighbours was $0.0797$, close to $4x=0.0801$.

### What the number means for a real layer

A density of $10^{21}$ cm⁻³ belongs to very heavily doped silicon, such as epitaxial source and drain layers, and is far above the doping of an ordinary substrate. Three assumptions deserve a size estimate. The values used are round trial values, not data for a particular dopant.

First, some dopants may not be substitutional. If 10 percent of the stated density sat elsewhere and the rest remained random, $x$ would fall to $0.9x$. The fraction among the substitutional dopants would then be 0.070 instead of 0.078. This change is larger than the error of the linear formula.

Second, dopants of a different size strain the lattice. For a size estimate, let the lattice relax equally in all three directions, so that its parameter becomes $a(1+\beta x)$. (A layer held to the in-plane spacing of its substrate changes its volume less.) At fixed $n$,

$$x=\frac{n a^3}{8}(1+\beta x)^3 .$$

For small $\beta x$, the last factor is about $1+3\beta x$. With $\beta=\pm0.1$ this changes $x$ by about $\pm3(0.1)(0.02)=\pm0.6$ percent, and $F$ changes by nearly the same relative amount. A larger lattice has fewer sites per cm³, so the same dopant density fills a larger fraction of them.

Third, dopants may attract or repel one another during growth. The second variation shows that this can change $F$ by far more than the other two effects. Complexes with vacancies, interactions beyond nearest neighbours and the kinetics of the growing surface are not included in any of these estimates.

The result is a statement about geometry. It does not say that 7.8 percent of the dopants are electrically inactive: that would require knowing how a dopant neighbour changes the electronic state of each dopant.

## Variation 1: when does the linear estimate fail by 10 percent?

**Question.** At what dopant density is $4x$ larger than $F$ by 10 percent of $F$?

**Solution.** The condition is $4x/F=1.1$. Dividing numerator and denominator by $x$ gives

$$\frac{4}{4-6x+4x^2-x^3}=1.1 .$$

Invert both sides and multiply by 4:

$$4-6x+4x^2-x^3=\frac4{1.1}=3.6364,$$

so that

$$6x-4x^2+x^3=0.3636 .$$

The left-hand side has derivative $6-8x+3x^2$. Its discriminant is $64-72<0$, so the derivative is positive everywhere and there is one real solution. Solve for the linear term and iterate:

$$x_{\rm new}=\frac{0.3636+4x^2-x^3}{6}.$$

Starting with $x=0$ gives 0.0606, then 0.0630, then 0.0632, where the value settles to the digits shown. The corresponding density is

$$n=0.0632\times4.994\times10^{22}\ {\rm cm^{-3}}
=3.2\times10^{21}\ {\rm cm^{-3}} .$$

The leading error term alone, $3x/2=0.1$, would give $x=0.067$. It puts the limit slightly too high because it omits the positive term $5x^2/4$.

## Variation 2: what if neighbouring dopants interact?

**Question.** Two dopants on neighbouring sites have an additional energy $w$, negative for attraction. Their arrangement reaches equilibrium at $T=900$ K, a rough growth temperature, and is then frozen in. Estimate $F$ for $w=\pm0.05$ eV at the same $x$.

**Solution.** Let $p$ be the probability that a given neighbour of a dopant is also a dopant. Interaction makes $p$ different from $x$. For the two ends of one bond, define $P_{11}$ as the probability of two dopants, $P_{10}$ as that of a dopant at the first end and silicon at the second, and $P_{00}$ as that of two silicon atoms. By the definition of $p$,

$$P_{11}=xp,\qquad P_{10}=x(1-p).$$

The reverse order has the same probability, $P_{01}=P_{10}$. All four probabilities add to 1, so

$$P_{00}=1-xp-2x(1-p)=1-2x+xp .$$

Now approximate the lattice by a tree, that is, by a network without closed rings. Cutting one bond then separates the network into two equivalent branches. Let $g_1$ and $g_0$ be the total statistical weights of a branch whose end site holds a dopant or silicon. The bond itself adds the Boltzmann factor $K=e^{-w/kT}$ when both ends are doped. Hence

$$P_{11}\propto g_1^2K,\qquad P_{10}\propto g_1g_0,\qquad P_{00}\propto g_0^2 .$$

The unknown weights and the common normalization cancel in the ratio

$$\frac{P_{11}P_{00}}{P_{10}^2}=K .$$

Inserting the bond probabilities and cancelling one factor $x$ gives

$$\frac{p(1-2x+xp)}{x(1-p)^2}=K .$$

Multiply by the denominator, collect powers of $p$, and set $u=K-1$:

$$xu\,p^2-(1+2xu)p+Kx=0 .$$

The discriminant is $(1+2xu)^2-4x^2u(1+u)=1+4x(1-x)u$. The root that tends to $p=x$ when $u\to0$ can be written as

$$p=\frac{2Kx}{1+2xu+\sqrt{1+4x(1-x)u}} .$$

On a tree, the four branches around a chosen dopant are independent of one another, so the earlier argument applies with $p$ in place of $x$:

$$F=1-(1-p)^4 .$$

At 900 K, $kT=0.0776$ eV. For attraction, $w=-0.05$ eV gives $K=e^{0.645}=1.91$, $p=0.037$ and $F=0.139$. For repulsion, $w=+0.05$ eV gives $K=0.525$, $p=0.011$ and $F=0.042$. The random result 0.078 lies between them.

The diamond lattice does contain closed rings, so the tree formula is an approximation there. Equilibrium simulations on 64000 diamond-lattice sites, with the same interaction and a mean site fraction within 2 percent of $x$, gave 0.139 and 0.042. When the tree formula is evaluated at the site fraction found in each simulation, the two values of $F$ agree within 0.002. For these values of $x$ and $w$, the simulations therefore show no effect of the rings beyond about that size.

We can also ask which attraction would raise $F$ to the linear value 0.0801. Setting $1-(1-p)^4=4x$ gives $p=1-(1-4x)^{1/4}=0.02066$. The bond equation then gives $K=1.033$, and

$$w=-kT\ln K=-2.5\ {\rm meV}.$$

Within this equilibrium model, an attraction of only 2.5 meV changes $F$ by as much as replacing the random formula with $4x$ does. The 3 percent difference is a well-defined property of random placement, but a measured fraction could reveal it only if interactions and the substitutional density were known well enough. The computed values are listed in the numerical output below.

## Calculated quantities

```
silicon lattice parameter a = 0.54310 nm
nearest-neighbour distance = 0.2352 nm
site density = 4.9940e+22 cm^-3
dopant density n = 1.0e+21 cm^-3
site fraction x = 0.020024
(1-x)^4, no dopant neighbour = 0.922277
F, at least one dopant neighbour = 0.077723 = 7.77 percent
linear value 4x = 0.080097 = 8.01 percent
difference 4x - F = 0.002374
leading term 6x^2 = 0.002406
relative overestimate 4x/F - 1 = 3.054 percent
leading term 3x/2 = 3.004 percent
density of dopants with a dopant neighbour = 7.772e+19 cm^-3
P(0 dopant neighbours) = 9.223e-01
P(1 dopant neighbours) = 7.538e-02
P(2 dopant neighbours) = 2.310e-03
P(3 dopant neighbours) = 3.147e-05
P(4 dopant neighbours) = 1.608e-07
n = 1e+19 cm^-3: F = 0.000801, 4x = 0.000801, excess = 0.030 percent
n = 1e+20 cm^-3: F = 0.007986, 4x = 0.008010, excess = 0.301 percent
n = 1e+21 cm^-3: F = 0.077723, 4x = 0.080097, excess = 3.054 percent
n = 5e+21 cm^-3: F = 0.344252, 4x = 0.400483, excess = 16.334 percent
10 percent overestimate at x = 0.0632, n = 3.158e+21 cm^-3
simulation: sites = 64000, dopants = 1282, placements = 4000
simulated F = 0.07735 +- 0.00016 (standard error)
simulated mean number of dopant neighbours = 0.07969
finite-cell shift of F, 8000 sites = -4.47e-04
finite-cell shift of F, 64000 sites = -5.59e-05
trial growth temperature = 900 K, kT = 0.07756 eV
pair energy -0.05 eV: F = 0.1394, simulated 0.1389
pair energy +0.05 eV: F = 0.0422, simulated 0.0421
pair energy that raises F to 4x = -2.51 meV
lattice change -0.1 per unit x: F = 0.077273, shift = -0.58 percent
lattice change +0.1 per unit x: F = 0.078179, shift = +0.59 percent
F if 10 percent of dopants are off-site = 0.07016
```
